# Final-tank concentration of an n-stage countercurrent rinse, derived in two ways: verification in Python

```python
# Result under test: steady n-stage countercurrent rinse with equal drag-in and
# drag-out has final-tank concentration
#     C_n = C_0 (R - 1) / (R**(n+1) - 1),   R = Q / D,   and C_0/(n+1) at R = 1.
# C_0: bath concentration (mg/L); D: drag-out (L/h); Q: water flow (L/h);
# tank 1 is next to the bath, tank n receives the fresh water.
import numpy as np
import sympy as sp
from scipy.linalg import expm
from scipy.optimize import brentq


def formula(k, n, ratio, bath):
    """Derived concentration in tank k of n, for ratio different from 1."""
    return bath * (ratio**(n + 1 - k) - 1) / (ratio**(n + 1) - 1)


def solve_line(n, drag_out, water, bath, feed=0.0, evaporation=0.0,
               exchange=1.0, bath_drag=None):
    """Solve volume and solute balances; return tank and film concentrations.

    exchange is the fraction of the film replaced by tank liquid in each tank.
    The film is taken as uniform again before the next tank, so liquid held in
    blind holes through all the tanks is not covered.
    bath_drag is the film rate from the bath, if it differs from drag_out.
    """
    drag = [drag_out if bath_drag is None else bath_drag] + [drag_out] * n
    overflow = np.zeros(n + 2)
    overflow[n + 1] = water
    for k in range(n, 0, -1):
        overflow[k] = overflow[k + 1] + drag[k - 1] - drag[k] - evaporation
    matrix = np.zeros((2 * n, 2 * n))
    rhs = np.zeros(2 * n)
    for k in range(1, n + 1):
        tank, film = k - 1, n + k - 1
        # solute balance of the tank
        matrix[tank, film] += drag[k]
        matrix[tank, tank] += overflow[k]
        # film leaving the tank is part old film, part tank liquid
        matrix[film, film] += 1.0
        matrix[film, tank] -= exchange
        if k == 1:
            rhs[tank] += drag[0] * bath
            rhs[film] += (1 - exchange) * bath
        else:
            matrix[tank, film - 1] -= drag[k - 1]
            matrix[film, film - 1] -= 1 - exchange
        if k == n:
            rhs[tank] += water * feed
        else:
            matrix[tank, tank + 1] -= overflow[k + 1]
    solution = np.linalg.solve(matrix, rhs)
    return solution[:n], solution[n:]


def dip_racks(n, film_volume, drag_out, water, volume, bath, hours):
    """Follow single racks from clean tanks; return the last film carried out.

    Each dip is taken as instantaneous, so water flows only between dips.
    A longer dwell in the tanks lowers the result and can bring it below the
    formula.
    """
    interval = film_volume / drag_out
    flow_matrix = (water / volume) * (np.diag(-np.ones(n))
                                      + np.diag(np.ones(n - 1), 1))
    flush = expm(flow_matrix * interval)
    tanks = np.zeros(n)
    film = bath
    for _ in range(int(round(hours / interval))):
        film = bath
        for k in range(n):
            film = (volume * tanks[k] + film_volume * film) / (volume + film_volume)
            tanks[k] = film
        tanks = flush @ tanks
    return film


# --- Symbolic solution of the tank balances for small n ---
r = sp.symbols("r", positive=True)
for n in range(1, 5):
    c = sp.symbols("c1:%d" % (n + 1))
    chain = [sp.Integer(1)] + list(c) + [sp.Integer(0)]
    balances = [chain[k - 1] + r * chain[k + 1] - (1 + r) * chain[k]
                for k in range(1, n + 1)]
    solved = sp.solve(balances, c, dict=True)[0]
    for k in range(1, n + 1):
        assert sp.simplify(solved[c[k - 1]] - formula(k, n, r, 1)) == 0

# --- Numerical solution, including little water and equal flows ---
for n in range(1, 7):
    for ratio in (0.3, 0.9, 1.5, 6.0, 20.0):
        tanks, _ = solve_line(n, 1.0, ratio, 1.0)
        expected = [formula(k, n, ratio, 1.0) for k in range(1, n + 1)]
        assert np.allclose(tanks, expected, rtol=1e-6, atol=0)
    assert abs(solve_line(n, 1.0, 1.0, 1.0)[0][-1] * (n + 1) - 1) < 1e-10

# --- Worked example: nickel plating rinse, rough typical values ---
N = 3
BATH = 80000.0       # mg/L nickel
DRAG = 2.0           # L/h
WATER = 40.0         # L/h
VOLUME = 200.0       # L per tank
RACK_FILM = 0.1      # L per rack
SHIFT = 8.0          # h
R = WATER / DRAG
tanks, _ = solve_line(N, DRAG, WATER, BATH)
final = formula(N, N, R, BATH)
assert abs(tanks[-1] / final - 1) < 1e-8
nickel_in = DRAG * BATH / 1000
nickel_overflow = WATER * formula(1, N, R, BATH) / 1000
nickel_out = DRAG * final / 1000
assert abs(nickel_in - nickel_overflow - nickel_out) < 1e-8 * nickel_in
simple = BATH / R**N
assert abs(simple / tanks[-1] - R / (R - 1)) < 1e-4

# --- Water needed for the same final concentration ---
needs = []
for n in range(1, 5):
    root = brentq(lambda x: sum(x**j for j in range(n + 1)) - BATH / final,
                  0.0, BATH / final, xtol=1e-10)
    assert abs(solve_line(n, DRAG, root * DRAG, BATH)[0][-1] / final - 1) < 1e-6
    needs.append((n, root, root * DRAG))
assert all(a[2] > b[2] for a, b in zip(needs, needs[1:]))

# --- Separate racks approach the formula as the film per rack shrinks ---
rack_full = dip_racks(N, RACK_FILM, DRAG, WATER, VOLUME, BATH, 200.0)
rack_half = dip_racks(N, RACK_FILM / 2, DRAG, WATER, VOLUME, BATH, 200.0)
error_ratio = (rack_full - final) / (rack_half - final)
assert 1.8 < error_ratio < 2.2
assert abs((2 * rack_half - rack_full) / final - 1) < 1e-3

# --- Start-up from clean tanks ---
rates = (np.diag(-(DRAG + WATER) * np.ones(N)) + np.diag(DRAG * np.ones(N - 1), -1)
         + np.diag(WATER * np.ones(N - 1), 1)) / VOLUME


def startup(hours):
    return (tanks - expm(rates * hours) @ tanks)[-1]


after_shift = startup(SHIFT)
fine_racks = dip_racks(N, RACK_FILM / 4, DRAG, WATER, VOLUME, BATH, SHIFT)
# finite rack size and the timing of the last dip leave a difference near 1 %
assert abs(fine_racks / after_shift - 1) < 0.02
time_95 = brentq(lambda t: startup(t) - 0.95 * final, 0.1, 200.0)

# --- Other neglected effects ---
FEED = 1.0           # mg/L nickel in feed water
EVAPORATION = 0.2    # L/h per tank
THICKER = 1.2        # bath film rate over rinse film rate
with_feed = solve_line(N, DRAG, WATER, BATH, feed=FEED)[1][-1]
assert abs(with_feed - (FEED + formula(N, N, R, BATH - FEED))) < 1e-6
with_evaporation = solve_line(N, DRAG, WATER, BATH, evaporation=EVAPORATION)[1][-1]
with_thick = solve_line(N, DRAG, WATER, BATH, bath_drag=THICKER * DRAG)[1][-1]
partial = []
for e in (0.99, 0.90):
    film = solve_line(N, DRAG, WATER, BATH, exchange=e)[1][-1]
    floor = (1 - e)**N * BATH
    flooded = solve_line(N, DRAG, 1e8, BATH, exchange=e)[1][-1]
    assert film > floor and abs(flooded / floor - 1) < 1e-3
    partial.append((e, film, floor))


def change(value):
    return 100 * (value / final - 1)


print(f"Bath nickel concentration: {BATH:.0f} mg/L")
print(f"Drag-out: {DRAG:.1f} L/h; water flow: {WATER:.1f} L/h")
print(f"Number of tanks: {N}; volume of each: {VOLUME:.0f} L")
print(f"Film per rack: {RACK_FILM:.2f} L; racks: {DRAG / RACK_FILM:.0f} per h")
print(f"Ratio R: {R:.1f} (no unit)")
print(f"Sum 1 + R + ... + R^n: {sum(R**j for j in range(N + 1)):.0f} (no unit)")
for k in range(1, N + 1):
    print(f"Tank {k} concentration: {formula(k, N, R, BATH):.3f} mg/L")
print(f"Final concentration: {final / 1000:.6f} g/L")
print(f"Large-R estimate C_0/R^n: {simple:.3f} mg/L ({change(simple):+.2f} %)")
print(f"Nickel carried in from bath: {nickel_in:.3f} g/h")
print(f"Nickel leaving in overflow: {nickel_overflow:.3f} g/h")
print(f"Nickel leaving on the work: {nickel_out:.4f} g/h")
print("Water needed for the same final concentration:")
for n, root, flow in needs:
    print(f"  {n} tank(s): R = {root:.2f}, water = {flow:.1f} L/h")
print("Final film concentration with one neglected effect restored:")
for e, film, floor in partial:
    print(f"  film exchange {100 * e:.0f} %: {film:.2f} mg/L,"
          f" {film / final:.2f} times ideal")
    print(f"    floor at unlimited water: {floor:.2f} mg/L")
print(f"  bath film {THICKER:.1f} times rinse film: {with_thick:.3f} mg/L"
      f" ({change(with_thick):+.2f} %)")
print(f"  feed water with {FEED:.1f} mg/L nickel: {with_feed:.3f} mg/L"
      f" ({change(with_feed):+.2f} %)")
print(f"  evaporation {EVAPORATION:.1f} L/h per tank: {with_evaporation:.3f} mg/L"
      f" ({change(with_evaporation):+.2f} %)")
print(f"  separate racks: {rack_full:.3f} mg/L ({change(rack_full):+.2f} %)")
print(f"  separate racks, half film: {rack_half:.3f} mg/L"
      f" ({change(rack_half):+.2f} %)")
print(f"After {SHIFT:.0f} h from clean tanks: {after_shift:.3f} mg/L"
      f" ({100 * after_shift / final:.1f} % of steady)")
print(f"Time to reach 95 % of steady value: {time_95:.1f} h")
print("PASS")
```

Running it gives:

```
Bath nickel concentration: 80000 mg/L
Drag-out: 2.0 L/h; water flow: 40.0 L/h
Number of tanks: 3; volume of each: 200 L
Film per rack: 0.10 L; racks: 20 per h
Ratio R: 20.0 (no unit)
Sum 1 + R + ... + R^n: 8421 (no unit)
Tank 1 concentration: 3999.525 mg/L
Tank 2 concentration: 199.501 mg/L
Tank 3 concentration: 9.500 mg/L
Final concentration: 0.009500 g/L
Large-R estimate C_0/R^n: 10.000 mg/L (+5.26 %)
Nickel carried in from bath: 160.000 g/h
Nickel leaving in overflow: 159.981 g/h
Nickel leaving on the work: 0.0190 g/h
Water needed for the same final concentration:
  1 tank(s): R = 8420.00, water = 16840.0 L/h
  2 tank(s): R = 91.26, water = 182.5 L/h
  3 tank(s): R = 20.00, water = 40.0 L/h
  4 tank(s): R = 9.31, water = 18.6 L/h
Final film concentration with one neglected effect restored:
  film exchange 99 %: 16.01 mg/L, 1.69 times ideal
    floor at unlimited water: 0.08 mg/L
  film exchange 90 %: 231.73 mg/L, 24.39 times ideal
    floor at unlimited water: 80.00 mg/L
  bath film 1.2 times rinse film: 11.287 mg/L (+18.81 %)
  feed water with 1.0 mg/L nickel: 10.500 mg/L (+10.53 %)
  evaporation 0.2 L/h per tank: 9.788 mg/L (+3.03 %)
  separate racks: 9.636 mg/L (+1.43 %)
  separate racks, half film: 9.568 mg/L (+0.71 %)
After 8 h from clean tanks: 2.074 mg/L (21.8 % of steady)
Time to reach 95 % of steady value: 32.6 h
PASS
```
